# Optimal separable form of a semilocal pseudopotential below a plane-wave cutoff: a program that tests the result

```python
# Result under test: below a wavevector cutoff qc, the best rank-N form of a
# semilocal term dV(r) (zero beyond rc) in channel l keeps the N eigenvalues of
# largest modulus of K = B^T dV B, with B(r,q) = sqrt(q r) J_{l+1/2}(q r).
# The error norm is the first omitted |eigenvalue|; its decay is controlled by
# the singular values s_n of B, which depend only on l and c = qc*rc.
# Program units: eV and angstrom. Matrices include square-root Gauss weights.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import jv, eval_jacobi, gammaln, sici

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
V0, RC, ECUT, L = 100.0, 1.0, 500.0, 1
WELL_DEPTH, WELL_WIDTH, OSC_LENGTH = 150.0, 1.0, 0.5
TOL_EV = 1e-3
QC = np.sqrt(ECUT / KIN)
CC = QC * RC


def gauss(n, end):
    x, w = np.polynomial.legendre.leggauss(n)
    return end * (x + 1) / 2, end * w / 2


def semilocal(r, rc):
    t = (r / rc)**2
    return np.where(t < 1, V0 * (1 - t)**2 * (1 - 4 * t), 0.0)


def bessel_matrix(l, qc, rmax, nq, nr):
    q, wq = gauss(nq, qc)
    r, wr = gauss(nr, rmax)
    z = np.outer(r, q)
    b = np.sqrt(z) * jv(l + 0.5, z)
    return q, wq, r, wr, b * np.sqrt(np.outer(wr, wq))


def ordered_eig(matrix):
    val, vec = np.linalg.eigh((matrix + matrix.T) / 2)
    order = np.argsort(-abs(val))
    return val[order], vec[:, order]


def spectrum(l, qc, rc, nq, nr):
    r, b = (bessel_matrix(l, qc, rc, nq, nr)[i] for i in (2, 4))
    return ordered_eig(b.T @ (semilocal(r, rc)[:, None] * b))[0]


def tail_bounds(l, c, count):
    # Entry N bounds s_{N+1}^2: Bessel-integral tail and closed-form tail.
    t, w = gauss(240, c)
    m = 2 * np.arange(count + 60) + l + 1.5
    integral = np.array([2 * k * np.sum(w * jv(k, t)**2 / t) for k in m])
    closed = np.exp(2 * m * np.log(c / 2) - 2 * gammaln(m + 1))
    assert np.all(integral <= closed * (1 + 1e-8) + 1e-250)
    tail = np.cumsum(integral[::-1])[::-1]
    tail_closed = np.cumsum(closed[::-1])[::-1]
    return tail[:count], tail_closed[:count]


q, wq, r, wr, B = bessel_matrix(L, QC, RC, 60, 90)
dv = semilocal(r, RC)
K = B.T @ (dv[:, None] * B)
lam, vec = ordered_eig(K)
sv2 = np.linalg.svd(B, compute_uv=False)**2

# Plane-wave matrix element by direct angular integration, without Bessel functions.
ct, wt = np.polynomial.legendre.leggauss(30)
phi = 2 * np.pi * np.arange(60) / 60
st = np.sqrt(1 - ct**2)
unit = np.array([np.outer(st, np.cos(phi)).ravel(),
                 np.outer(st, np.sin(phi)).ravel(),
                 np.repeat(ct, 60)])
wang = np.repeat(wt, 60) * 2 * np.pi / 60
q1, q2, gamma = 3.0, 7.0, 0.7
k1 = q1 * np.array([0.0, 0.0, 1.0])
k2 = q2 * np.array([np.sin(gamma), 0.0, np.cos(gamma)])
direct = 0.0
for rad, wrad in zip(*gauss(40, RC)):
    a1 = unit @ (wang * np.exp(1j * rad * (k1 @ unit)))
    a2 = unit @ (wang * np.exp(1j * rad * (k2 @ unit)))
    direct += wrad * rad**2 * semilocal(rad, RC) * 3 / (4 * np.pi) * np.vdot(a1, a2)
kernel = np.sum(wr * dv * r * np.sqrt(q1 * q2) * jv(1.5, q1 * r) * jv(1.5, q2 * r))
radial = 6 * np.pi**2 * np.cos(gamma) * kernel / (q1 * q2)
assert abs(direct - radial) < 1e-8 * max(1, abs(radial))

# Grid convergence and dependence on c alone.
assert np.allclose(lam[:10], spectrum(L, QC, RC, 75, 110)[:10], atol=1e-9)
assert np.allclose(lam[:10], spectrum(L, QC / 2, 2 * RC, 70, 100)[:10], atol=1e-9)

# Direct least-squares search for the best rank-3 matrix from a random start.
rng = np.random.default_rng(4)
right = rng.normal(size=(len(q), 3))
for _ in range(2000):
    right = np.linalg.qr(right)[0]
    left = K @ right
    right = np.linalg.lstsq(left, K, rcond=None)[0].T
search_error = np.linalg.norm(K - left @ right.T)
hs_error = np.sqrt(np.sum(lam[3:]**2))
assert abs(search_error / hs_error - 1) < 1e-6

# Localized projectors, evaluated on a different radial grid.
_, _, r2, _, B2 = bessel_matrix(L, QC, RC, 60, 130)
phi_ref = B2 @ vec[:, :6]
beta = semilocal(r2, RC)[:, None] * phi_ref
assert np.allclose(phi_ref.T @ beta, np.diag(lam[:6]), atol=1e-9)
beta_q = B2.T @ beta


def separable(n):
    return (beta_q[:, :n] / lam[:n]) @ beta_q[:, :n].T


# Band-limited Hamiltonian and an independent real-space energy.
_, _, rw, _, BW = bessel_matrix(L, QC, 7.0, 60, 180)
local = -WELL_DEPTH * np.exp(-(rw / WELL_WIDTH)**2)
H0 = np.diag(KIN * q**2) + BW.T @ (local[:, None] * BW)
energies = np.linalg.eigvalsh(H0 + K)
npts, rmax = 8000, 8.0
h = rmax / (npts + 1)
rf = h * np.arange(1, npts + 1)
diag = (2 * KIN / h**2 + KIN * L * (L + 1) / rf**2
        - WELL_DEPTH * np.exp(-(rf / WELL_WIDTH)**2) + semilocal(rf, RC))
e_real = eigh_tridiagonal(diag, np.full(npts - 1, -KIN / h**2),
                          eigvals_only=True, select="i", select_range=(0, 0))[0]
assert energies[0] < 0
assert abs(energies[0] - e_real) < 0.01   # finite cutoff and finite step

# Optimal truncation against a generalized Kleinman-Bylander construction.
rows = []
for n in range(1, 7):
    approx = separable(n)
    error = np.linalg.norm(K - approx, 2)
    assert abs(error - abs(lam[n])) < 1e-8
    shifted = np.linalg.eigvalsh(H0 + approx)
    assert np.max(abs(shifted - energies)) <= abs(lam[n]) + 1e-8
    ref = np.array([np.sqrt(wq) * (q / QC)**(L + 1 + 2 * j)
                    * np.exp(-(OSC_LENGTH * q)**2 / 2) for j in range(n)]).T
    ref = np.linalg.qr(ref)[0]
    kb = K @ ref @ np.linalg.solve(ref.T @ K @ ref, ref.T @ K)
    kb_error = np.linalg.norm(K - kb, 2)
    assert kb_error >= abs(lam[n]) - 1e-8
    rows.append((n, error, kb_error, shifted[0] - energies[0]))

# Effect of omitting quadrature weights before the decomposition.
root = np.sqrt(wq)
raw = K / np.outer(root, root)
raw_val, raw_vec = ordered_eig(raw)
raw_four = (raw_vec[:, :4] * raw_val[:4]) @ raw_vec[:, :4].T
unweighted_error = np.linalg.norm(np.outer(root, root) * (raw - raw_four), 2)
assert unweighted_error > 1.001 * abs(lam[4])

# Hankel transforms of the Jacobi functions.
x = r / RC
for n in range(5):
    m = 2 * n + L + 1.5
    jac = (np.sqrt(2 * m / RC) * x**(L + 1)
           * eval_jacobi(n, 0, L + 0.5, 2 * x**2 - 1))
    assert abs(np.sum(wr * jac**2) - 1) < 1e-10
    transform = B.T @ (np.sqrt(wr) * jac) / root
    formula = (-1)**n * np.sqrt(2 * m * RC) * jv(m, q * RC) / np.sqrt(q * RC)
    assert np.allclose(transform, formula, atol=1e-10)

# Singular-value bounds and plateau count for several channels and sizes.
for l in range(3):
    for c in (3.0, 12.0, 40.0):
        s2 = np.linalg.svd(bessel_matrix(l, c, 1.0, 80, 110)[4],
                           compute_uv=False)**2
        bound, _ = tail_bounds(l, c, 40)
        assert s2[0] <= 1 + 1e-11
        assert np.all(s2[:40] <= bound + 1e-12)
        if l == 0:
            exact_trace = c / np.pi - sici(2 * c)[0] / (2 * np.pi)
            assert abs(np.sum(s2) - exact_trace) < 1e-9
        if c == 40.0:
            assert abs(np.sum(s2) - (c / np.pi - l / 2 - 0.25)) < 0.05

# Separate bounds for positive and negative potential eigenvalues.
vmax, vmin = V0, -V0 / 4
dense = semilocal(np.linspace(0, RC, 100001), RC)
assert abs(dense.max() - vmax) < 1e-6 and abs(dense.min() - vmin) < 1e-6
positive = np.sort(lam[lam > 0])[::-1]
negative = np.sort(-lam[lam < 0])[::-1]
assert np.all(positive <= vmax * sv2[:len(positive)] + 1e-10)
assert np.all(negative <= -vmin * sv2[:len(negative)] + 1e-10)

# Number of projectors against cutoff, with a guaranteed upper count.
scan = []
for cutoff in (125.0, 500.0, 2000.0, 8000.0):
    qcut = np.sqrt(cutoff / KIN)
    values = spectrum(L, qcut, RC, 90, 140)
    needed = int(np.sum(abs(values) > TOL_EV))
    bound = np.minimum(1, tail_bounds(L, qcut * RC, 60)[0])
    guaranteed = int(np.sum(vmax * bound > TOL_EV) + np.sum(-vmin * bound > TOL_EV))
    assert needed <= guaranteed
    scan.append((cutoff, qcut * RC, needed, guaranteed))
growth = scan[3][2] - scan[2][2]
phase_growth = (scan[3][1] - scan[2][1]) / np.pi
assert abs(growth - phase_growth) <= 2   # integer counts and logarithmic edge terms

bound, closed = tail_bounds(L, CC, 10)
print(f"Channel l = {L}; rc = {RC:.2f} angstrom; V0 = {V0:.1f} eV")
print(f"Potential maximum, minimum = {dense.max():.2f}, {dense.min():.2f} eV")
print(f"Cutoff energy = {ECUT:.1f} eV; qc = {QC:.4f} 1/angstrom")
print(f"Cutoff conversion: {ECUT/HARTREE:.4f} hartree; qc = {QC*BOHR:.4f} 1/bohr")
print(f"c = qc rc = {CC:.4f}; c/pi = {CC/np.pi:.4f} (dimensionless)")
print(f"Sum of s_n^2 = {sv2.sum():.4f}; estimate = {CC/np.pi-L/2-0.25:.4f}")
print("n | lambda_n (eV) | s_n^2 | integral bound | closed bound")
for n in range(10):
    print(f"{n+1:2d} | {lam[n]: .6e} | {sv2[n]:.3e} | {bound[n]:.3e} | {closed[n]:.3e}")
print(f"Largest-modulus eigenvalue = {lam[0]/HARTREE:.6f} hartree")
print(f"Rank-3 HS error: eigenvalues {hs_error:.6f}, search {search_error:.6f} eV")
print(f"Rank-4 error without weights = {unweighted_error:.6f} eV")
print(f"Local well: depth {WELL_DEPTH:.1f} eV, width {WELL_WIDTH:.2f} angstrom")
print(f"Oscillator reference length = {OSC_LENGTH:.2f} angstrom")
print(f"Bound p energy: cutoff basis {energies[0]:.5f}, real space {e_real:.5f} eV")
print("N | optimal error | oscillator-KB error | p-energy shift (all eV)")
for n, error, kb_error, shift in rows:
    print(f"{n} | {error:.6e} | {kb_error:.6e} | {shift: .6e}")
print(f"Projector tolerance = {TOL_EV*1000:.1f} meV")
print("cutoff (eV) | c | projectors needed | guaranteed upper count")
for cutoff, c, needed, guaranteed in scan:
    print(f"{cutoff:.0f} | {c:.4f} | {needed} | {guaranteed}")
print(f"Last doubling of c: added {growth} projectors; change in c/pi = {phase_growth:.4f}")
print("verified")
```

It prints:

```
Channel l = 1; rc = 1.00 angstrom; V0 = 100.0 eV
Potential maximum, minimum = 100.00, -25.00 eV
Cutoff energy = 500.0 eV; qc = 11.4558 1/angstrom
Cutoff conversion: 18.3747 hartree; qc = 6.0621 1/bohr
c = qc rc = 11.4558; c/pi = 3.6465 (dimensionless)
Sum of s_n^2 = 2.9278; estimate = 2.8965
n | lambda_n (eV) | s_n^2 | integral bound | closed bound
 1 |  4.390150e+01 | 1.000e+00 | 2.928e+00 | 5.623e+03
 2 | -1.750686e+01 | 9.973e-01 | 2.062e+00 | 5.064e+03
 3 | -4.929752e+00 | 8.155e-01 | 1.312e+00 | 2.642e+03
 4 |  2.644160e-01 | 1.135e-01 | 7.173e-01 | 6.019e+02
 5 | -3.926049e-02 | 1.513e-03 | 2.134e-01 | 6.159e+01
 6 | -4.968561e-05 | 6.659e-06 | 2.528e-02 | 3.132e+00
 7 | -3.645523e-08 | 1.434e-08 | 1.326e-03 | 8.696e-02
 8 |  1.625801e-10 | 1.726e-11 | 3.531e-05 | 1.422e-03
 9 | -1.568903e-13 | 1.260e-14 | 5.308e-07 | 1.455e-05
10 | -1.163682e-14 | 5.924e-18 | 4.869e-09 | 9.782e-08
Largest-modulus eigenvalue = 1.613350 hartree
Rank-3 HS error: eigenvalues 0.267315, search 0.267315 eV
Rank-4 error without weights = 0.043049 eV
Local well: depth 150.0 eV, width 1.00 angstrom
Oscillator reference length = 0.50 angstrom
Bound p energy: cutoff basis -55.81504, real space -55.82443 eV
N | optimal error | oscillator-KB error | p-energy shift (all eV)
1 | 1.750686e+01 | 7.919284e+01 |  1.169187e+01
2 | 4.929752e+00 | 2.786373e+01 | -1.499246e-02
3 | 2.644160e-01 | 6.292347e-01 | -1.656588e-02
4 | 3.926049e-02 | 5.086705e-01 |  4.544626e-03
5 | 4.968561e-05 | 6.673493e-03 |  1.152145e-06
6 | 3.645523e-08 | 6.252840e-06 |  3.110756e-10
Projector tolerance = 1.0 meV
cutoff (eV) | c | projectors needed | guaranteed upper count
125 | 5.7279 | 3 | 8
500 | 11.4558 | 5 | 15
2000 | 22.9115 | 9 | 28
8000 | 45.8230 | 16 | 52
Last doubling of c: added 7 projectors; change in c/pi = 7.2930
verified
```
